The Hellmann-Feynman force on a nucleus is its charge times the electric field at its position. In an ordinary Gaussian basis this force can be wrong by far more than the true force. A major reason is that a core electron pushed by an outside field should pass that push on to the nucleus, by polarizing slightly. The polarization is minute, but the nucleus feels it through the operator $Z/r^2$. For a 1s electron in a uniform field $F$ the resulting pull has magnitude $F$, whatever the nuclear charge $Z$. A basis without suitable p functions loses it.

Tight p functions, meaning p functions with large exponents, repair this for s cores. They do not repair it for p electrons, which need d functions as well. In hydrogen fluoride, six added tight p functions reduce the error on fluorine from 1.22 to 0.36 hartree/bohr, and there it stays. The theorem itself is sound; the basis fails to meet its condition.

Atomic units are used throughout, with fixed nuclei, no relativity and real orbitals.

## What the electrostatic force leaves out

Take a closed-shell Hartree-Fock energy with orbitals $\phi_i=\sum_\mu C_{\mu i}\chi_\mu$. Move nucleus A along $z$, its coordinate being $a$. The energy changes because the operators change, because the functions $\chi_\mu$ centred on A move along, and because the coefficients readjust.

The first change gives the electrostatic force. Since $\partial_a(-Z/|\mathbf r-\mathbf a|)=-Z(z-a)/|\mathbf r-\mathbf a|^3$, and a force is minus an energy derivative,

$$F_{\rm es}=Z\Big\langle\sum_k\frac{z_k-a}{|\mathbf r_k-\mathbf a|^3}\Big\rangle-\frac{\partial V_{nn}}{\partial a},$$

with $V_{nn}$ the nuclear repulsion. The other two changes act through the orbitals. The energy is $2\sum_i\langle i|h|i\rangle+\sum_{ij}(2J_{ij}-K_{ij})$, so varying the orbitals gives

$$\delta E=4\sum_i\langle\delta\phi_i|f|\phi_i\rangle,\qquad f=h+\sum_j(2J_j-K_j).$$

One factor 2 counts spins, the other counts bra and ket. Now split $\delta\phi_i=\sum_\mu\delta C_{\mu i}\chi_\mu+\sum_\mu C_{\mu i}\delta\chi_\mu$. The first part lies in the basis, where the self-consistent equations say

$$\langle\chi_\mu|f-\varepsilon_i|\phi_i\rangle=0 .$$

In that part $f$ can therefore be replaced by $\varepsilon_i$. Normalization requires $\langle\delta\phi_i|\phi_i\rangle=0$, so the overlap of the first part with $\phi_i$ is minus that of the second. The coefficient changes drop out:

$$\delta E=4\sum_i\sum_{\mu\in A}C_{\mu i}\langle\delta\chi_\mu|f-\varepsilon_i|\phi_i\rangle .$$

A function carried along by $\delta a$ changes by $\delta\chi_\mu=-\partial_z\chi_\mu\,\delta a$. The extra force, the Pulay force, is thus

$$F_{\rm P}=4\sum_i\sum_{\mu\in A}C_{\mu i}\langle\partial_z\chi_\mu|f-\varepsilon_i|\phi_i\rangle .$$

The derivative of the energy gives $F_{\rm es}+F_{\rm P}$. Using $F_{\rm es}$ alone makes the error $F_{\rm es}-(F_{\rm es}+F_{\rm P})=-F_{\rm P}$.

This formula also contains the cure. If $\partial_z\chi_\mu$ can be written in the basis, the self-consistent equations make the term of $\chi_\mu$ vanish. For an s function the gradient is a p function.

For a rigid core the physical meaning is direct. Let two electrons occupy a spherical function $\chi$ on A. Then $\langle\partial_z\chi|\chi\rangle=0$ by parity. The kinetic energy, the attraction to A and the core's own repulsion drop out of $\langle\partial_z\chi|f|\chi\rangle$ for the same reason. Only the outside potential $v$ remains. If it is local, integration by parts gives

$$4\int\chi\,(\partial_z\chi)\,v\,d^3r=2\int\partial_z(\chi^2)\,v\,d^3r=-2\int\chi^2\,\partial_zv\,d^3r .$$

This is the outside force on the two core electrons. They cannot shift relative to their nucleus, so the basis transmits the force in place of the electric field. Exchange with the valence electrons adds a nonlocal part to $v$, but the first form, with $v$ acting as an operator, still holds.

## Force balance in a complete basis

Put an atom or ion with $N$ electrons at the origin in a weak uniform field, so that each electron has the added energy $+Fz$. Work to first order in $F$, where the slow escape of electrons in a uniform field plays no part.

Shift the whole electron cloud rigidly by $d$. Its kinetic energy and mutual repulsion stay the same. If the shifted state is an allowed trial state, the energy must be stationary at $d=0$:

$$0=\Big\langle\sum_k\partial_{z_k}\Big(-\frac{Z}{r_k}+Fz_k\Big)\Big\rangle
=Z\Big\langle\sum_k\frac{z_k}{r_k^3}\Big\rangle+NF .$$

The electrons therefore pull the nucleus with $-NF$. The field itself pushes the positive nucleus with $+ZF$, leaving $(Z-N)F$, as it must be for an ion of that charge. The argument covers the exact state and the Hartree-Fock state alike. Its condition is that shifted orbitals be allowed, which to first order means that the basis describes the field-free orbitals accurately and contains their gradients. With s functions alone the cloud stays spherical, its pull is zero, and the electrostatic force is wrong by $+NF$.

## The 1s electron solved

A single electron shows how so small a polarization produces so large a force. Let $\psi_0=\sqrt{Z^3/\pi}\,e^{-Zr}$, with energy $E_0=-Z^2/2$. The first-order energy vanishes by parity, so the first-order function obeys

$$(H_0-E_0)\psi_1=-Fz\psi_0 .$$

Try $\psi_1=-F\,z\,w(r)\,\psi_0$. Because $(H_0-E_0)\psi_0=0$, only derivatives of $zw$ survive on the left:

$$(H_0-E_0)(zw\psi_0)=-\tfrac12\psi_0\nabla^2(zw)-\nabla(zw)\cdot\nabla\psi_0 .$$

Here $\nabla^2(zw)=z(w''+4w'/r)$. Also $\nabla\psi_0=-Z\hat{\mathbf r}\psi_0$, and the radial derivative of $zw$ is $z(w/r+w')$. Dividing by $z\psi_0$ leaves

$$-\tfrac12\Big(w''+\frac{4w'}r\Big)+Z\Big(\frac wr+w'\Big)=1 .$$

For $w=A+Br$ this reads $(ZA-2B)/r+2ZB=1$. Hence $B=1/(2Z)$ and $A=2B/Z=1/Z^2$:

$$\psi_1=-Fz\Big(\frac1{Z^2}+\frac r{2Z}\Big)\psi_0 .$$

The pull on the nucleus, with $z^2$ averaged over angles to $r^2/3$ and $\langle1/r\rangle=Z$, is

$$2Z\Big\langle\psi_0\Big|\frac z{r^3}\Big|\psi_1\Big\rangle
=-\frac{2ZF}{3}\Big(\frac{\langle1/r\rangle}{Z^2}+\frac1{2Z}\Big)
=-\frac{2ZF}{3}\cdot\frac{3}{2Z}=-F .$$

The charge has cancelled. At $r\sim1/Z$ the relative distortion of the orbital is of order $F/Z^3$, while the operator $Z/r^2$ is of order $Z^3$. A heavier nucleus makes the core stiffer and feels its distortion more strongly, in the same proportion.

The energy has no such compensation. With $\langle r^2\rangle=3/Z^2$ and $\langle r^3\rangle=15/(2Z^3)$,

$$\langle z\rangle=-\frac{2F}{3}\Big(\frac{3}{Z^4}+\frac{15}{4Z^4}\Big)=-\frac{9F}{2Z^4}.$$

The polarizability is $\alpha=9/(2Z^4)$ and the energy gain is $\alpha F^2/2$. For $Z=9$, $\alpha=6.86\times10^{-4}$ bohr$^3$. In a field of 0.1 atomic units the electron gains $\tfrac12(6.86\times10^{-4})(0.1)^2=3.4\times10^{-6}$ hartree, yet omitting the response costs 0.1 hartree/bohr in the force. The energy of the 1s electron therefore gives almost no reason to include these functions. A standard fluorine basis does hold fairly tight p functions for the sake of the 2p shell, but most of them are contracted in fixed proportions and cannot freely follow the response of the core.

## Why the exponents must be large

Set $x=Zr$. Collecting the volume element, $\psi_0^2$, $z^2$ and $w$, the integrands are

$$\text{force: } x\Big(1+\frac x2\Big)e^{-2x},\qquad
\text{dipole: } x^4\Big(1+\frac x2\Big)e^{-2x}.$$

They differ by the factor $r^3$ that separates $z/r^3$ from $z$. Numerical integration shows that half the force arises inside $x=0.99$, and half the dipole inside $x=2.61$. For $Z=9$ these radii are 0.11 and 0.29 bohr.

There is a second reason why the energy is a poor guide. The second-order energy is the minimum over $u$ of

$$\langle u|H_0-E_0|u\rangle+2F\langle u|z|\psi_0\rangle .$$

Insert $u=\psi_1+\delta$. The terms linear in $\delta$ cancel by the equation for $\psi_1$, leaving an energy error $\langle\delta|H_0-E_0|\delta\rangle$, quadratic in $\delta$. The force error, $2Z\langle\psi_0|z/r^3|\delta\rangle$, is linear.

To see both effects, keep the 1s function for $Z=9$ and expand $\psi_1$ in p Gaussians $z\,e^{-\beta r^2}$. The exponents start at $\beta=0.81$ bohr$^{-2}$ and rise by factors of three. Solving the linear equations for the coefficients gives these fractions of the complete-basis values:

| Largest exponent (bohr$^{-2}$) | Force | Polarizability |
|---:|---:|---:|
| 7.29 | 0.516 | 0.868 |
| 21.9 | 0.878 | 0.993 |
| 65.6 | 0.970 | 0.999 |
| 197 | 0.996 | 1.000 |

In the second row the polarizability lacks 0.7%, while the force lacks 12%. Since the problem depends on $r$ through $Zr$, the exponents needed for a given accuracy grow as $Z^2$.

## When the core contains p electrons

Multiplying an s orbital by $z$ gives a p function. Multiplying a p orbital by $z$ gives s and d parts, and the d part carries slightly more than the whole force, while the s part opposes it weakly.

To find its share, let $\phi$ be an orbital of energy $E$ in the nuclear potential $V=-Z/r$. Differentiating $(H_0-E)\phi=0$ gives $(H_0-E)\partial_z\phi=-(\partial_zV)\phi$. The pull is therefore

$$2\langle\phi|\partial_zV|\psi_1\rangle=-2\langle\partial_z\phi|H_0-E|\psi_1\rangle=2F\langle\partial_z\phi|z\phi\rangle .$$

For a 2p orbital in $-Z/r$, $z\phi$ overlaps the degenerate 2s orbital, and the equation for $\psi_1$ can be solved only after that component is removed. The result is unchanged: $[H_0,z]=-\partial_z$ gives $\langle2s|\partial_z|2p\rangle=(E_{2p}-E_{2s})\langle2s|z|2p\rangle=0$, so the removed component has no overlap with $\partial_z\phi$. $H_0$ does not mix angular momenta, so this can be applied to the d part alone by projecting $z\phi$ on it. The full overlap is $\int z\phi\,\partial_z\phi\,d^3r=-\tfrac12$, by parts. Summed over the three orbitals $x_bh(r)$ of a p shell it is $-\tfrac32$.

Now subtract the s part. Only the orbital $zh$ has one: the spherical part of $z^2h$ is $r^2h/3$, and that of $\partial_z(zh)=h+z^2h'/r$ is $h+rh'/3$. Their overlap is

$$\frac13\int r^2h^2\,d^3r+\frac19\int r^3hh'\,d^3r=\frac13\cdot3+\frac19\Big(-\frac{15}2\Big)=\frac16 .$$

Normalization, $\int z^2h^2d^3r=1$, supplies the 3. Writing $hh'=\tfrac12(h^2)'$ and integrating $r^5$ by parts supplies $-\tfrac52\cdot3$. The d part is $-\tfrac32-\tfrac16=-\tfrac53$. Times $2F$ and divided by three orbitals, this is a pull of $-\tfrac{10}9F$ per electron.

For a neon-like core, with six 2p electrons, an independent-electron estimate without d functions is $10-6\times\tfrac{10}9=3.3$ units of $-F$ instead of 10. A Hartree-Fock calculation on the ion Cl$^{7+}$ in a field of 0.05 atomic units, with many uncontracted Gaussians, lets the electrons respond to one another. It gives 3.22 with s and p functions, and 10.00 once d functions are added. Two-electron cores need no d functions: with s and p functions, F$^{7+}$ and Cl$^{15+}$ both give 2.00, despite their different charges.

## The error in molecules

In a molecule the outside field comes from the valence electrons and the other nuclei. It varies across the core, so the uniform-field result supplies the mechanism and the Pulay formula the actual number.

Consider four hydrides at the Hartree-Fock level in the standard basis 6-31G*, with Cartesian d functions. The heavy atom is at the origin and hydrogen at $+R$, so a negative force points away from hydrogen. The bond lengths are round values, and the forces on the heavy atom are in hartree/bohr:

| Molecule | $R$ (bohr) | $F_{\rm es}$ | Energy derivative | Error |
|---|---:|---:|---:|---:|
| LiH | 3.0 | 0.148 | −0.007 | 0.155 |
| BH | 2.3 | −0.262 | −0.004 | −0.258 |
| HF | 1.7 | −1.239 | −0.015 | −1.224 |
| HCl | 2.4 | −0.676 | 0.003 | −0.679 |

For fluorine the error is $-1.239-(-0.015)=-1.224$ hartree/bohr, or −101 nN, about eighty times the derivative force of −0.015; that ratio reflects the choice of a bond length near the energy minimum, where the derivative force is small. For chlorine it is −56 nN. Even lithium is badly served. Among the tabulated hydrides of lithium, boron and fluorine the error grows in that order, but chlorine's is smaller than fluorine's, so it does not simply rise with nuclear charge. The model does not require it to: the loss per 1s electron depends on the outside field, not on $Z$.

The Pulay sum can be divided among the basis functions. The contracted 1s function accounts for 0.154 of the 0.155 in LiH, and for −0.826 of the −1.224 in HF. In HCl it gives −0.315, while the p functions give −0.282.

These terms can be removed by adding gradients. A normalized s Gaussian of exponent $\beta$ has a prefactor proportional to $\beta^{3/4}$, and a p Gaussian one proportional to $\beta^{5/4}$. Differentiation brings down a factor $\beta$. An s contraction with coefficients $c_k$ therefore has as its gradient a p contraction with coefficients proportional to $c_k\beta_k^{1/2}$. The table shows the error, in hartree/bohr, as gradients are added in turn:

| Added gradients | HF | HCl |
|---|---:|---:|
| none | −1.224 | −0.679 |
| of the 1s function | −0.405 | −0.361 |
| of all s functions | −0.353 | −0.322 |
| also of the p functions | −0.023 | −0.021 |

The first addition is one p contraction for each Cartesian direction. In HF it removes 0.819, close to the 0.826 assigned to the 1s function. The last step adds d functions and some s functions. Before it, 47% of the chlorine error remains; after it, 3%. Fluorine needs this step too, because its valence electrons include 2p electrons close to the nucleus.

Individual tight p Gaussians act more gradually. Added to fluorine in HF, with exponents rising by factors of three, they give:

| Number added | Largest added exponent (bohr$^{-2}$) | Error (hartree/bohr) | 1s term (hartree/bohr) |
|---:|---:|---:|---:|
| 0 | – | −1.224 | −0.826 |
| 1 | 6.9 | −0.979 | −0.632 |
| 2 | 20.7 | −0.681 | −0.339 |
| 3 | 62.0 | −0.446 | −0.098 |
| 4 | 186 | −0.372 | −0.017 |
| 5 | 558 | −0.360 | −0.004 |
| 6 | 1673 | −0.356 | 0.000 |

The 1s term disappears, but 29% of the original error remains. The first two functions remove 0.543 hartree/bohr of error while lowering the energy by only 0.5 millihartree. All six lower it by 15.4 millihartree. That larger figure does not measure core polarization, because the same functions can also improve fluorine's own 2p orbitals.

Even the best basis in these tables leaves an error of about 0.02 hartree/bohr, larger than the derivative forces found at these bond lengths in the standard basis. The added functions and the original d functions have gradients of their own, which the basis need not contain. Adding the gradients of the original s and p functions thus reduces the error of the electrostatic force greatly but does not remove it. Including $F_{\rm P}$ gives the derivative of the computed energy in the basis at hand. This makes the force consistent with that energy; it does not remove the basis error of the energy itself, or the neglect of electron correlation and relativity.
